**The Weaire–Thorpe mapping of a fourfold network onto one band**

**1. Premises and conventions**

Consider N atoms, each joined by bonds to four neighbours. No bond is broken, so the network has 4N/2 = 2N bonds. Periodic boundary conditions close a crystal on itself. The premises place no further restriction on how the atoms are connected.

Each atom carries one s orbital of energy Es and three p orbitals of energy Ep. They are combined into four hybrids, one along each bond. For unit vectors d_j with d_j·d_k = −1/3 for j ≠ k, the hybrids are

h_j = (1/2) s + (√3/2) d_j·p.

They are orthonormal, because ⟨h_j|h_j⟩ = 1/4 + 3/4 = 1 and ⟨h_j|h_k⟩ = 1/4 + (3/4)(−1/3) = 0. Hybrids on different atoms are taken as orthogonal too. The intra-atomic matrix elements are

⟨h_j|H|h_j⟩ = (Es + 3Ep)/4,
⟨h_j|H|h_k⟩ = Es/4 + (3/4)(−1/3)Ep = (Es − Ep)/4 ≡ V1 for j ≠ k.

The hybrid energy (Es + 3Ep)/4 is chosen as the zero of energy. Between atoms, the model retains one matrix element: V2 couples the two hybrids that share a bond, and it has the same value on every bond. Both V1 and V2 are real and nonzero. Spin is left out of the state counts until electrons are filled in.

Let c_ij be the amplitude on hybrid j of atom i, and let i′ be the atom at the other end of bond j. The amplitude on the partner hybrid is written c_i′j. The Schrödinger equation reads

E c_ij = V1 Σ_{k≠j} c_ik + V2 c_i′j.  (1)

Define the atomic sum

s_i = Σ_j c_ij.  (2)

Since each hybrid contains the s orbital with coefficient 1/2, the s amplitude on atom i is s_i/2. A state with s_i = 0 on every atom is therefore purely p-like.

**2. Elimination of the hybrids**

The sum in (1) equals s_i − c_ij. With z = E + V1, equation (1) and its counterpart for the partner hybrid become

z c_ij − V2 c_i′j = V1 s_i,
z c_i′j − V2 c_ij = V1 s_i′.  (3)

Multiply the first line by z, the second by V2, and add. The partner amplitude cancels:

(z² − V2²) c_ij = V1 (z s_i + V2 s_i′).  (4)

Now sum (4) over the four bonds of atom i. The left side gives s_i, the first term on the right occurs four times, and the second yields the sum over neighbours:

(z² − V2²) s_i = V1 [4z s_i + V2 Σ_i′ s_i′].  (5)

The neighbour sum is the action of the adjacency matrix A, whose element A_ii′ is the number of bonds joining atoms i and i′. Hence (5) is a problem with one amplitude per atom. If s is not identically zero, it is an eigenvector,

A s = ε s,  (6)

with an eigenvalue ε that satisfies

z² − V2² − 4V1 z = V1V2 ε.  (7)

Substituting z = E + V1 and completing the square gives z² − 4V1 z = (E − V1)² − 4V1². Therefore

(E − V1)² = 4V1² + V2² + V1V2 ε,  (8)

E±(ε) = V1 ± √(4V1² + V2² + V1V2 ε).  (9)

Every eigenvalue of A thus supplies two candidate energies. Conversely, if z² ≠ V2², equation (4) constructs the amplitudes from s, and (7) ensures that their atomic sums reproduce s. The remaining task is to count the states, including the cases z = ±V2.

**3. Counting all 4N states**

Let P be the matrix that exchanges the two hybrids on each bond. Let B be the 4N × N matrix whose column i has the entry 1 on the four hybrids of atom i and 0 elsewhere. Then BBᵀ replaces each amplitude by its atomic sum, and

H = V1(BBᵀ − 1) + V2 P.  (10)

Three properties follow from these definitions:

- P² = 1. Each bond contributes one even and one odd combination, so P has 2N eigenvalues +1 and 2N eigenvalues −1.
- BᵀB = 4, times the N × N unit matrix, because each atom has four hybrids.
- BᵀPB = A, because its element (i, i′) counts the bonds between i and i′.

Set X = z − V2P. From the first property,

det X = (z − V2)^(2N) (z + V2)^(2N) = (z² − V2²)^(2N),
X⁻¹ = (z + V2P)/(z² − V2²) for z² ≠ V2².

The matrix determinant lemma, valid for invertible X, gives

det(E − H) = det(X − V1BBᵀ)
= det X · det(1 − V1BᵀX⁻¹B)
= (z² − V2²)^(2N) det[1 − V1(4z + V2A)/(z² − V2²)].

Extracting the denominator from the N × N determinant removes N powers of z² − V2². With z² − 4V1z = (E − V1)² − 4V1², the result is

det(E − H) = [(E + V1)² − V2²]^N · det[(E − V1)² − 4V1² − V2² − V1V2 A].  (11)

Both sides are polynomials in E. They agree wherever z² ≠ V2², so they agree for all E. Counting roots with their multiplicities, the spectrum consists of

- the 2N energies (9), two for each of the N eigenvalues ε;
- N energies E = −V1 + V2;
- N energies E = −V1 − V2.

The total is 4N, as required.

The two repeated levels can be filled with purely p-like states. Take Pψ = +ψ or Pψ = −ψ. Each choice defines a space of dimension 2N. Requiring s_i = 0 on all atoms imposes at most N independent conditions, so at least N independent states remain. For them BBᵀψ = 0, and (10) gives

Eψ = (−V1 ± V2)ψ.  (12)

These levels are independent of the arrangement of the network. In a crystal they are flat bands.

A root of (9) can coincide with one of these levels. Inserting z = V2 into (7) gives ε = −4, and inserting z = −V2 gives ε = 4. At such a coincidence, (11) fixes the total multiplicity, and the root of (9) need not represent a separate state with nonzero s. The list above therefore counts each energy correctly even where (4) cannot be divided by z² − V2².

**4. Band limits and density of states**

Choose the atom on which |s_i| is largest. Equation (6) gives

|ε||s_i| = |Σ_i′ s_i′| ≤ 4|s_i|,

so −4 ≤ ε ≤ 4. The radicand in (9) is then at least (2|V1| − |V2|)², and both energies are real.

Let n1(ε) be the density of eigenvalues of A per atom, normalised to one. Solving (8) for ε gives

ε(E) = [(E − V1)² − 4V1² − V2²]/(V1V2),
dε/dE = 2(E − V1)/(V1V2).  (13)

Take |V2| ≠ 2|V1|, so that the two roots in (9) remain distinct. On either branch, the number of states in dE equals the number of adjacency eigenvalues in the corresponding dε. The contribution of the two mapped bands is therefore

n(E) = n1(ε(E)) |2(E − V1)/(V1V2)|,  (14)

with n1 = 0 outside the spectrum of A. The complete density per atom, without spin, is

n_total(E) = n(E) + δ(E + V1 − V2) + δ(E + V1 + V2).  (15)

Each branch of n(E) integrates to one, and each delta function has weight one, which gives four states per atom. Because ε(E) depends on (E − V1)², the mapped part n(E) is symmetric about E = V1.

Now let V1 and V2 be negative with |V2| > 2|V1|. Then V1V2 > 0, and the limits ε = ±4 inserted in (9) give

lower band: 3V1 + V2 ≤ E ≤ −V1 + V2,
upper band: 3V1 − V2 ≤ E ≤ −V1 − V2.

The flat levels lie at the tops of these two intervals. With four electrons per atom and two spin states per orbital, two orbitals per atom are filled: the lower mapped band and the level −V1 + V2. The energy interval between filled and empty states is at least

Δ = (3V1 − V2) − (−V1 + V2) = 4V1 − 2V2.  (16)

It equals Δ if ε = −4 belongs to the spectrum of A.

**5. Adjacency spectrum of hexagonal diamond**

The hexagonal-diamond network has four atoms per primitive cell, arranged in two puckered layers. Viewed along the hexagonal axis, atoms 1 and 4 lie at lateral position A, and atoms 2 and 3 at lateral position B. Atoms 1 and 2 form the first layer, and atoms 3 and 4 the second. Every atom has three bonds within its layer. The fourth bond is axial: it joins 2 to 3 in the same cell, and 4 to atom 1 in the next cell above.

Let a1 and a2 be the lateral primitive vectors connecting the cells of the three B neighbours of an A atom, and let c be the axial period. Bloch's theorem assigns the phase exp(ik·R) to a cell displaced by R. With

f = 1 + exp(ik·a1) + exp(ik·a2), φ = k_z c,

and f* the complex conjugate of f, equation (6) becomes

ε s_1 = f s_2 + e^(−iφ) s_4,
ε s_2 = f* s_1 + s_3,
ε s_3 = s_2 + f* s_4,
ε s_4 = f s_3 + e^(iφ) s_1.  (17)

Bonds connect the pair (1, 3) to the pair (2, 4), never atoms within one pair. Applying A twice therefore gives a closed problem for s_1 and s_3:

ε² s_1 = (1 + |f|²) s_1 + f(1 + e^(−iφ)) s_3,
ε² s_3 = f*(1 + e^(iφ)) s_1 + (1 + |f|²) s_3.

The off-diagonal element has magnitude |f||1 + e^(−iφ)| = 2|f||cos(φ/2)|. Hence

ε² = 1 + |f|² ± 2|f||cos(φ/2)|.  (18)

Reversing the signs of s_2 and s_4 changes ε to −ε. Both square roots of each value in (18) therefore occur, giving four eigenvalues per k.

At k = 0, f = 3 and φ = 0. Equation (18) gives ε² = 16 and ε² = 4, so the four eigenvalues are 4, 2, −2 and −4.

**6. Numerical illustration: a model of hexagonal-diamond Ge**

For a model of hexagonal-diamond Ge, take the assumed parameters V1 = −2.0 eV and V2 = −5.0 eV, with V2 equal on lateral and axial bonds. The energies below belong to this model. They are measured from the hybrid energy.

The parameters satisfy |V2| > 2|V1|. Equation (9) gives the mapped levels at k = 0, and (14) gives the factor by which n1 is multiplied at the corresponding energies:

| ε | E−(ε), eV | E+(ε), eV | Factor n/n1, 1/eV |
|---|---|---|---|
| 4 | -11.00 | 7.00 | 1.800 |
| 2 | -9.81 | 5.81 | 1.562 |
| −2 | -6.58 | 2.58 | 0.917 |
| −4 | -3.00 | -1.00 | 0.200 |

The flat levels lie at −V1 + V2 = -3.00 eV and −V1 − V2 = 7.00 eV. Each contributes four states per cell at every k. Together with the eight entries for E− and E+, this gives the 16 states of four atoms with four hybrids each.

The trace provides a check. The two energies for each ε sum to 2V1, so the mapped levels contribute 8V1. The flat levels contribute 4(−V1 + V2) + 4(−V1 − V2) = −8V1. The total is zero, as required by the vanishing diagonal elements of H.

Since ε = −4 occurs at k = 0, the bound (16) is reached there. With four electrons per atom, the model has a gap of

Δ = 4V1 − 2V2 = 2.00 eV,

between the filled level at -3.00 eV and the lowest empty level at -1.00 eV.